# Appendix: The mirror-band assumption in the carrier dependence of $T_c$

## 1. The result and its premises

Let $u$ be the amplitude of the zone-centre transverse optical (TO) displacement in a rock-salt IV-VI crystal of $N$ primitive cells, each of volume $v$. The force constant $K$ is defined by writing the energy per cell to second order as $\tfrac12 K u^2$. The displacement is taken to couple each valence state to one conduction state of the same wave vector $\mathbf k$, with matrix element $Fu$, and to have no matrix element within a band.

For a pair of levels $E_v<E_c$, the coupling shifts the lower level by $-|F|^2u^2/(E_c-E_v)$ and the upper level by the opposite amount, to second order in $u$. If both levels are filled the shifts cancel, and if both are empty there is nothing to shift. With occupations $f_v$ and $f_c$ the energy of the pair therefore changes by $-|F|^2u^2(f_v-f_c)/(E_c-E_v)$. Two derivatives with respect to $u$ give

$$K=K_0-\frac{2}{N}\sum_{\mathbf k,\sigma}|F|^2\,\frac{f_v-f_c}{E_c-E_v},$$

where $K_0$ is the force constant without this coupling and the sum includes the spin index $\sigma$.

Now remove $p$ electrons per volume from the top of the valence band. The conduction band is taken as empty, the holes as filling all valence states up to a Fermi energy, and $|F|^2$ as the same for all emptied states. There are $pv$ emptied states per cell, and each one deletes a negative term from the sum. The force constant rises by

$$S(p)=2|F|^2\,p\,v\left\langle\frac{1}{E_c-E_v}\right\rangle ,$$

with the average taken over the emptied states.

For the undoped crystal let $K=K'(T-T_0)$, with constant $K'=dK/dT>0$, and let $K'$ be independent of $p$. The temperature at which $K$ vanishes is then

$$T_c(p)=T_0-\frac{S(p)}{K'} ,$$

and the critical density $p_c$, at which $T_c$ reaches zero, obeys $S(p_c)=K'T_0$.

## 2. Where the mirror assumption enters

Let $\varepsilon\ge 0$ be the energy of a hole, measured downward from the valence edge, and let $E_g$ be the gap. Nothing so far fixes the conduction energy at the wave vector of that hole. The mirror assumption does: it places the conduction state at height $\varepsilon$ above its own band edge, so that $E_c-E_v=E_g+2\varepsilon$ and

$$S_0(p)=2|F|^2\,p\,v\left\langle\frac{1}{E_g+2\varepsilon}\right\rangle .$$

The assumption thus enters through the energy denominator alone. The number of blocked transitions is set by $p$, and the Fermi energy $\varepsilon_F$ is set by $p$ and the valence band.

## 3. The first correction

Drop the assumption by placing the conduction state at height $\varepsilon+\eta$, where $\eta$ may depend on $\mathbf k$. The valence band, $F$, $K'$ and $T_0$ are held fixed, so that the comparison isolates the hole term. Expanding the denominator to first order in $\eta$ gives $S=S_0+S_1$ with

$$S_1=-2|F|^2\,p\,v\left\langle\frac{\eta}{(E_g+2\varepsilon)^2}\right\rangle .$$

A conduction band that rises more steeply than the mirror image has $\eta>0$. Its blocked transitions have larger denominators, so the holes stiffen the mode less and $T_c$ is higher by $-S_1/K'$.

The shift of the critical density follows from $S_0(p_c+\delta p_c)+S_1(p_c)=K'T_0$. An additional hole empties a state at the Fermi energy, hence

$$\frac{dS_0}{dp}=\frac{2|F|^2v}{E_g+2\varepsilon_F},$$

and to first order

$$\frac{\delta p_c}{p_c}=(E_g+2\varepsilon_F)\left\langle\frac{\eta}{(E_g+2\varepsilon)^2}\right\rangle .$$

### Parabolic bands with unequal masses

Let both bands be isotropic and parabolic about the same points, with masses $m_v$ and $m_c$. At equal $\mathbf k$ the conduction height is $(m_v/m_c)\,\varepsilon$, so that

$$\eta=\delta\,\varepsilon,\qquad \delta=\frac{m_v}{m_c}-1 .$$

Define $x=2\varepsilon_F/E_g$. The emptied states fill a sphere in $\mathbf k$-space about each band edge. With $y=k/k_F$, where $k_F$ is the radius of the sphere, the weight of a shell is $3y^2dy$ and $\varepsilon=\varepsilon_Fy^2$. The mirror average becomes $A(x)/E_g$, with

$$A(x)=\int_0^1\frac{3y^2\,dy}{1+xy^2}=\frac{3}{x}\left(1-\frac{\arctan\sqrt x}{\sqrt x}\right).$$

The correction needs the average

$$\left\langle\frac{\varepsilon}{(E_g+2\varepsilon)^2}\right\rangle=\frac{1}{2E_g}\int_0^1\frac{3xy^4\,dy}{(1+xy^2)^2}=-\frac{xA'(x)}{2E_g}.$$

The derivative can be eliminated. Since $p\propto x^{3/2}$, the expression for $dS_0/dp$ is equivalent to

$$\frac{d}{dx}\left[x^{3/2}A(x)\right]=\frac{3}{2}\,\frac{\sqrt x}{1+x},$$

which gives $-xA'=\tfrac32\left[A-1/(1+x)\right]$. With the abbreviation

$$M(x)=(1+x)\,A(x)$$

the two corrections take the compact forms

$$\boxed{\;\frac{S_1}{S_0}=-\frac{3\delta}{4}\left(1-\frac1M\right),\qquad \frac{\delta p_c}{p_c}=\frac{3\delta}{4}\,(M-1)\;}$$

where $M$ in the second formula is taken at $p_c$.

### What the factor $M$ does

The relative shift of $p_c$ is $M$ times the relative reduction of $S$. This factor is the ratio of the average stiffening per hole, $S_0/p$, to the stiffening by the last hole, $dS_0/dp$. Where the last hole is less effective than the average one, more holes are needed to make up for a given loss.

The size of $M$ is bounded. Writing it as an integral,

$$M(x)=\int_0^1 3y^2\,\frac{1+x}{1+xy^2}\,dy,\qquad \frac{\partial}{\partial x}\,\frac{1+x}{1+xy^2}=\frac{1-y^2}{(1+xy^2)^2}\ge 0,$$

shows that $M$ grows with $x$. It starts at $1$ for $x\to0$ and tends to $3$ for $x\to\infty$. For $\delta>0$ the first-order results therefore satisfy

$$0<-\frac{S_1}{S_0}<\frac{\delta}{2},\qquad 0<\frac{\delta p_c}{p_c}<\frac{3\delta}{2}.$$

At small $x$, where $M-1\to 2x/5$, the shift of the critical density starts as $3\delta x/10$. The mirror assumption thus drops out when the Fermi energy is small compared with the gap, because the blocked transitions then all have energies close to $E_g$.

### The remainder

For this choice of $\eta$ the denominator can also be kept whole. With $D=E_g+2\varepsilon$,

$$\frac{1}{D+\delta\varepsilon}=\frac1D-\frac{\delta\varepsilon}{D^2}+\frac{\delta^2\varepsilon^2}{D^2(D+\delta\varepsilon)} .$$

The last term has the magnitude of the first-order term times $\delta\varepsilon/(D+\delta\varepsilon)$. For $\delta>0$ this factor is smaller than $\delta/(2+\delta)$, since $D>2\varepsilon$. The first-order formula therefore overstates the reduction of $S$, by less than this fraction of the first-order term.

The unexpanded sum follows from the mirror result by a change of argument, because $D+\delta\varepsilon=E_g+2(1+\delta/2)\varepsilon$:

$$S(p)=\frac{2|F|^2\,p\,v}{E_g}\,A\!\left[\left(1+\frac{\delta}{2}\right)x\right].$$

## 4. Size for SnTe with holes

The setting is SnTe with hole densities from 10²⁰ to 10²¹ cm⁻³. The compiled room-temperature values are a lattice constant of 6.316 Å (Maiti 2022), which gives $v=a^3/4=$ 63.0 Å³, and a direct gap at L of 0.18 eV in the cubic phase (Singh 2010). Both are held fixed with temperature and doping.

The rest is a model. The holes occupy the four L valleys equally, with an assumed isotropic mass $m_v=$ 0.3 $m_e$ per valley, where $m_e$ is the free-electron mass. The assumed conduction mass is $m_c=$ 0.25 $m_e$, so $\delta=$ 0.2. Further assumed parameters are $|F|=$ 1 eV/Å, $K'=$ 1.5 meV Å⁻² K⁻¹ and $T_0=$ 100 K.

Counting two spins in four valleys gives $p=4k_F^3/(3\pi^2)$. With $\varepsilon_F=\hbar^2k_F^2/(2m_v)$ this becomes

$$p=p_0\,x^{3/2},\qquad p_0=\frac{4}{3\pi^2}\left(\frac{m_vE_g}{\hbar^2}\right)^{3/2},$$

with $p_0=$ 8.06 × 10¹⁹ cm⁻³. The table lists the mirror-band fall $S_0/K'$ and the amount by which unequal masses reduce it, first from $S_1$ and then from the unexpanded sum. The last column is the first-order shift $\delta p_c/p_c$ that would apply if the critical density lay at the density of that row. It does not depend on $F$, $K'$ or $T_0$.

| $p$ (cm⁻³) | $x$ | $S_0/K'$ (K) | Reduction, first order (K) | Reduction, unexpanded (K) | $\delta p_c/p_c$ if $p_c=p$ (%) |
|---|---|---|---|---|---|
| 10²⁰ | 1.15 | 28.6 | 1.04 | 0.996 | 4.79 |
| 3 × 10²⁰ | 2.40 | 62.3 | 3.17 | 3.00 | 7.70 |
| 10²¹ | 5.36 | 130 | 8.49 | 7.93 | 11.6 |

At the lowest density the mirror bands give $T_c=$ 71.4 K, and the first correction raises this to 72.5 K. At the highest density the fall exceeds $T_0$ with or without the correction, so the model has no transition there.

The critical density lies between these ends. For mirror bands the condition $S_0(p_c)=K'T_0$ reads

$$3\left(\sqrt{x_c}-\arctan\sqrt{x_c}\right)=\frac{K'T_0E_g}{2|F|^2v\,p_0}.$$

Its solution is $x_c=$ 3.97, or $p_c=$ 6.37 × 10²⁰ cm⁻³. There $M=$ 1.67, and the boxed formulas give

- a reduction of the hole term by 6.03 %;
- a rise of the critical density by 10.1 %, or 6.42 × 10¹⁹ cm⁻³.

Solving the condition again with the unexpanded sum gives a rise of 10.5 %.

In this model, then, a mass ratio that departs from one by 20 % moves the critical density by about a tenth. The bound $3\delta/2$ limits the first-order shift to 30 % for this $\delta$, whatever values are chosen for $E_g$, $m_v$, $F$, $K'$ and $T_0$. If the conduction band is instead the heavier one, $\delta$ is negative: the hole term grows, and the critical density falls by the same first-order formula.

These results rest on the premises stated above: coupling between bands with constant $|F|$, an empty conduction band, a sharp Fermi energy, parabolic isotropic valleys, and a constant $K'$ that does not depend on doping.